# Factorised Trap Occupations Under Exclusion: Current 0.382 Instead of 0.4

Suppose that electrons cross an insulating film through two traps in series, and that the hopping current is computed from the mean occupations of the traps. The rate of hops is then taken as the probability that the first trap is full, times the probability that the second is empty. With all rates equal to one this gives a current of 0.382, whereas the rules of the model give 0.4. Better numerical solution of the same equations does not remove the discrepancy, because the equations themselves have lost a correlation. When the hop between the traps is fast, the same replacement can overestimate the current by nearly one half.

## The counter-example

Each trap holds at most one electron. Let \(n_1\) and \(n_2\), each 0 or 1, be the occupations. Three events can occur, each with a constant probability per unit time:

- an electron enters trap 1 at rate \(a\), if trap 1 is empty;
- an electron hops from trap 1 to trap 2 at rate \(h\), if trap 1 is full and trap 2 is empty;
- an electron leaves trap 2 at rate \(b\), if trap 2 is full.

There are no reverse events, and the electrons influence each other only by blocking an occupied trap. Let \(J\) be the steady particle current, in electrons per unit time. In the steady state the mean charge on each trap is constant, so the same current passes through all three stages:

\[
J=a\,(1-\langle n_1\rangle)=h\,\langle n_1(1-n_2)\rangle=b\,\langle n_2\rangle .
\tag{1}
\]

These equations are exact for the model, but the middle one contains the average of a product. The means therefore do not determine themselves.

**The factorised answer.** Replace \(\langle n_1(1-n_2)\rangle\) by \(\langle n_1\rangle(1-\langle n_2\rangle)\), and set \(a=h=b=1\). The outer members of (1) give \(\langle n_1\rangle=1-J\) and \(\langle n_2\rangle=J\). The middle one becomes

\[
(1-J)^2=J\quad\Longrightarrow\quad J^2-3J+1=0
\quad\Longrightarrow\quad J=\frac{3\pm\sqrt5}{2}.
\]

The upper sign gives \(J>1\), which would make \(\langle n_2\rangle\) exceed one. The lower sign gives \(J=0.382\).

**The exact answer.** Write \(P_{n_1n_2}\) for the steady probability of each of the four states. In the steady state, the probability flowing out of a state equals that flowing in. With unit rates,

\[
\begin{aligned}
\text{state }00:&\quad P_{00}=P_{01},\\
\text{state }11:&\quad P_{11}=P_{01},\\
\text{state }01:&\quad 2P_{01}=P_{10}.
\end{aligned}
\]

The first line holds because state 00 is left by injection and reached by extraction from 01. The second holds because state 11 is left by extraction and reached by injection into 01. In the third, state 01 can be left in two ways, by injection or extraction, and is reached by a hop from 10. The balance of state 10 follows from these three.

The probabilities are thus in the ratio \(P_{00}:P_{10}:P_{01}:P_{11}=1:2:1:1\). They sum to one, so they are \(1/5,\,2/5,\,1/5,\,1/5\). A hop is possible in state 10 alone, and hence

\[
J=P_{10}=\tfrac25=0.4 .
\]

The factorised current is low by 4.5 % of the exact one. A stochastic simulation of the three rules, run until 60,000 electrons had left, gave 0.4004.

**What was lost.** The exact means are \(\langle n_1\rangle=P_{10}+P_{11}=0.6\) and \(\langle n_2\rangle=P_{01}+P_{11}=0.4\). Their product estimate of the probability that a hop is possible is \(0.6\times0.6=0.36\), but the true probability is 0.40. The difference is the covariance

\[
C=\langle n_1n_2\rangle-\langle n_1\rangle\langle n_2\rangle
=0.20-0.24=-0.04 ,
\]

which enters through \(\langle n_1(1-n_2)\rangle=\langle n_1\rangle(1-\langle n_2\rangle)-C\). A full first trap goes with an empty second trap more often than independent occupations would allow.

The factorised current is 0.382 and not 0.36 because the closed equations also shift the means. They raise \(\langle n_1\rangle\) to 0.618 and lower \(\langle n_2\rangle\) to 0.382 until the three currents agree. This recovers part of the missing current.

## The correct general statement

For any positive rates \(a,h,b\), the exact current of this model is

\[
\boxed{\;\frac1J=\frac1h+\frac1a+\frac1b-\frac1{a+b}\;}
\tag{2}
\]

The factorised current \(J_{\rm f}\) is

- too low if \(h<a+b\),
- equal to \(J\) if \(h=a+b\),
- too high if \(h>a+b\).

Exclusion therefore does not by itself make factorisation wrong. Unit rates have \(h=1<a+b=2\) and fall in the first class.

### Proof of the exact current

Put \(x=P_{01}\). The same balances as before, now with general rates, read

\[
aP_{00}=bx,\qquad bP_{11}=ax,\qquad hP_{10}=(a+b)x .
\tag{3}
\]

The current is \(J=hP_{10}=(a+b)x\). Normalisation fixes \(x\):

\[
\frac1x=1+\frac ba+\frac ab+\frac{a+b}{h}.
\]

Dividing by \(a+b\) gives

\[
\frac1J=\frac1h+\frac{a^2+ab+b^2}{ab(a+b)} .
\]

Since \(a^2+ab+b^2=(a+b)^2-ab\), the last fraction is \((a+b)/(ab)-1/(a+b)\), which equals \(1/a+1/b-1/(a+b)\). This is (2).

The result has a direct meaning in time. Just after a hop, trap 1 is empty and trap 2 is full. Before the next hop, trap 1 must refill and trap 2 must empty. These waits run in parallel and independently, and whichever finishes first stays finished until the hop. The mean of the longer wait is the integral of the probability that at least one is unfinished:

\[
\int_0^\infty\!\left[e^{-at}+e^{-bt}-e^{-(a+b)t}\right]dt
=\frac1a+\frac1b-\frac1{a+b}.
\]

Adding the mean hop time \(1/h\) gives the mean time per electron, \(1/J\). For unit rates it is \(1+1.5=2.5\). The negative term in (2) is the time saved because refilling and emptying overlap.

### Proof of the sign of the error

With \(\langle n_1\rangle=1-J/a\) and \(\langle n_2\rangle=J/b\), the factorised current is a zero of

\[
F(J)=h\left(1-\frac Ja\right)\left(1-\frac Jb\right)-J .
\]

Between \(J=0\) and the smaller of \(a\) and \(b\), both brackets are non-negative and fall with \(J\), so \(F\) decreases strictly. It starts at \(h>0\) and ends at \(-\min(a,b)<0\). There is one admissible zero, \(J_{\rm f}\).

Now insert the exact current into \(F\). The brackets become the exact means, because the outer equations in (1) are exact. The exact hop equation is \(J=h[\langle n_1\rangle(1-\langle n_2\rangle)-C]\), so

\[
F(J)=hC .
\]

Since \(F\) decreases, \(C<0\) means that \(J\) lies beyond the zero, that is, \(J_{\rm f}<J\). A positive \(C\) means the opposite, and \(C=0\) means equality.

The covariance follows from the four probabilities:

\[
\begin{aligned}
C&=P_{11}-(P_{10}+P_{11})(P_{01}+P_{11})\\
&=P_{11}(1-P_{10}-P_{01}-P_{11})-P_{10}P_{01}\\
&=P_{11}P_{00}-P_{10}P_{01}.
\end{aligned}
\]

By (3), \(P_{11}P_{00}=x^2\) and \(P_{10}P_{01}=(a+b)x^2/h\). Therefore

\[
C=x^2\left(1-\frac{a+b}{h}\right),
\tag{4}
\]

which proves the three cases. For unit rates, \(x=1/5\) and \(C=(1/25)(1-2)=-0.04\), as found above.

The physical reading is a competition. A slow hop leaves the pair waiting in state 10, which favours opposite occupations. A fast hop drains state 10 quickly, so the equal occupations 00 and 11 gain weight. At \(h=a+b\) the two tendencies cancel. For two variables that each take only two values, zero covariance means full independence.

## How large the error can be

Expanding \(F=0\) and dividing by \(h\) gives

\[
\frac{J_{\rm f}^2}{ab}-SJ_{\rm f}+1=0,\qquad
S=\frac1a+\frac1b+\frac1h .
\]

The left side is \(F/h\). It is already negative at \(\min(a,b)\), so the larger root lies outside the admissible range. With \(p=ab\) and \(Q=\sqrt{S^2-4/p}\), the smaller root is \(J_{\rm f}=p(S-Q)/2\).

Let \(c=1/(a+b)\), so that \(1/J=S-c\). The ratio of the currents is

\[
R=\frac{J_{\rm f}}J=\frac p2(S-c)(S-Q).
\]

Hold \(a\) and \(b\) fixed and vary \(h\), which changes \(S\) alone. Since \(dQ/dS=S/Q\) and \(1-S/Q=-(S-Q)/Q\),

\[
\frac{dR}{dS}=\frac p2(S-Q)\left[1-\frac{S-c}{Q}\right].
\]

The bracket vanishes when \(Q=S-c\). Squaring gives \(S^2-4/p=S^2-2cS+c^2\), so

\[
S_*=\frac{4/p+c^2}{2c}.
\]

For \(S<S_*\) the derivative is negative, and for \(S>S_*\) it is positive. The point can be reached with a positive \(h\), since \(S_*>2/(pc)\), while \(1/a+1/b=1/(pc)\). At this minimum \(S-Q=c\) and \(S-c=(4/p-c^2)/(2c)\), so

\[
R_{\min}=1-\frac{pc^2}{4}=1-\frac{ab}{4(a+b)^2}\ \ge\ \frac{15}{16}.
\]

The inequality uses \(ab\le(a+b)^2/4\). Equality requires \(a=b\). Then \(S_*=17/(4a)\), which leaves \(1/h=9/(4a)\), or \(h=4a/9\). The factorised current is thus never low by more than 6.25 % of the exact current.

On the high side, \(R\) is largest as \(h\to\infty\), where \(S\) is smallest. There \(Q\to|1/a-1/b|\) and \(J_{\rm f}\to\min(a,b)\). With \(\rho=\min(a,b)/\max(a,b)\),

\[
R\to1+\rho-\frac{\rho}{1+\rho}=1+\frac{\rho^2}{1+\rho}\le\frac32 .
\]

The bound of 50 % is approached for equal contact rates and a very fast hop. The factorised equations then let trap 1 be almost always empty and trap 2 almost always full, so each contact works at its full rate. In the true process each hop must wait for the slower of the two contact events. For \(a=b=1\) its mean wait is 1.5, and the current cannot exceed \(2/3\).

The following values are for \(a=b=1\).

| \(h\) | exact \(J\) | factorised | error |
|---:|---:|---:|---:|
| 0.100 | 0.0870 | 0.0839 | −3.5 % |
| 0.444 | 0.2667 | 0.2500 | −6.25 % |
| 1 | 0.4000 | 0.3820 | −4.5 % |
| 2 | 0.5000 | 0.5000 | 0 |
| 10 | 0.6250 | 0.7298 | +16.8 % |

In two limits the error disappears. If \(h\) is much smaller than both contact rates, both currents tend to \(h\), since the hop is nearly always possible. If one contact is much slower than the other, \(\rho\to0\) and both bounds on the error shrink to zero, whatever the value of \(h\).

## When the pair term drops out

Add a reverse hop from trap 2 to trap 1 at rate \(r\), allowed if trap 1 is empty. The net current between the traps is

\[
\begin{aligned}
J&=h\langle n_1(1-n_2)\rangle-r\langle n_2(1-n_1)\rangle\\
&=h\langle n_1\rangle-r\langle n_2\rangle-(h-r)\langle n_1n_2\rangle .
\end{aligned}
\]

The pair average enters with the factor \(h-r\). If \(h=r\), it cancels, and the factorised current is exact although exclusion still acts. For \(a=b=h=r=1\), the equation \(J=\langle n_1\rangle-\langle n_2\rangle=1-2J\) gives \(J=1/3\).

The occupations are still correlated. State 01 now has the extra exit \(r\), so the last balance in (3) becomes \(hP_{10}=(a+b+r)x\), and \(a+b\) in (4) is replaced by \(a+b+r\). The probabilities are now in the ratio \(1:3:1:1\), so \(x=1/6\) and \(C=(1/36)(1-3)=-0.056\). A correct current is therefore no proof that the occupations are independent.

If exclusion is removed and each electron hops independently, the hop current is \(h\langle n_1\rangle\), with \(n_1\) now any whole number. No pair average appears, and the equations for the means close without an approximation.

## Two traps in a hafnium oxide film

Take a 6 nm HfO\(_2\) film between two plates of the same metal, with traps 2 nm and 4 nm from the cathode. Assume that the trap levels line up with the Fermi level of the metal when no voltage is applied. A field of 2 MV/cm drops 1.2 V across the film, and each of the three transfers then gains 0.4 eV, counted from the Fermi level at the plates. The three rates are assumed to be equal, and this common rate is set to \(10^6\ \mathrm{s^{-1}}\).

A rough estimate for a single transfer gives a similar order of magnitude. It multiplies an attempt rate of \(10^{13}\ \mathrm{s^{-1}}\) by a tunnelling factor and by a classical thermal factor for lattice relaxation. With a trap depth of 2.0 eV, a tunnelling mass of 0.15 electron masses and a relaxation energy of 1.2 eV, all rough values, it gives \(1.4\times10^6\ \mathrm{s^{-1}}\).

The estimate does not show that the three rates are equal in a real film. A hop between traps relaxes the lattice at both traps, but a transfer to or from a plate relaxes it at one only. If each trap contributes 0.6 eV independently, the same classical factor makes the hop about 90 times slower than the contact transfers. The factorisation error is then only about −0.5 %, or about −1 % if a single phonon energy of 0.07 eV replaces the classical factor. The figures below keep the assumption of equal rates.

One electron per unit time \(10^{-6}\) s is a current of 0.1602 pA. The current per path is therefore

\[
0.4\times0.1602\ \mathrm{pA}=0.0641\ \mathrm{pA},
\]

against 0.0612 pA from factorisation. With an assumed \(10^{10}\) such paths per cm\(^2\), the current densities are \(6.41\times10^{-4}\) and \(6.12\times10^{-4}\ \mathrm{A/cm^2}\).

With these rough values, and with image-force lowering of the tunnel barriers left out, several effects outside the model are of a size comparable to the 4.5 % factorisation error. Coulomb repulsion between the two trapped electrons, with image charges in the plates and a static permittivity of 20, is about 20 meV. It slows injection into trap 1 while trap 2 is full, and speeds extraction from trap 2 while trap 1 is full. The estimated net change in current is +1.3 %, but it is −2.5 % if injection alone is affected. Tunnelling that skips a trap adds about 0.8 %, and direct tunnelling through the film adds a background of roughly 2–3 % of the trap current in a WKB estimate, for the assumed density of paths. Matching the wave functions at the interfaces to a free-electron metal with a Fermi energy of 3–10 eV raises this background to about 9–12 %, more than the factorisation error. Image-force lowering, with a fast permittivity of 4, would raise the WKB direct current about sixfold and roughly double the two contact rates while hardly changing the hop, so the three rates become unequal and direct tunnelling reaches about 13 % of the raised trap current. Both tunnelling figures also depend strongly on the mass. At 0.10 electron masses, skipping a trap adds about 4.5 %, and direct tunnelling is about three quarters of the trap current in the WKB estimate, or about twice the trap current with interface matching, even if the trap rates rise with the lower mass. The two-trap model alone would then not describe the film. Reverse transfers change the current by only about \(10^{-3}\) % even at 400 K, because each would have to climb 0.4 eV. The field is half of a rough breakdown field of 4 MV/cm.

The three rates need not be equal, since trap positions and energies can vary. Start again from equal rates, with the same relaxation energy for every transfer. Moving trap 1 by 0.1 nm towards trap 2, with all else fixed, changes the estimated rates to \(a=0.781\) and \(h=1.275\), in units of the unchanged \(b\). The mean hop time falls from 1 to 0.784, while the mean wait for both contacts rises from 1.5 to 1.718. For a shift of this particular size the two changes happen to cancel almost completely, and the exact current moves by only −0.1 %. The factorisation error nevertheless shrinks from −4.5 % to −2.4 %, as \(h/(a+b)\) rises from 0.50 to 0.72, closer to the value at which the error vanishes.

The absolute current is uncertain, because it depends exponentially on rough material values and is proportional to an assumed number of paths. It also depends on temperature: the classical thermal factor raises the common rate 3.6 times between 300 K and 400 K, or 3.1 times if the \(T^{-1/2}\) prefactor of the normalised classical line shape is kept. This factor is only a rough guide, because it requires phonon energies well below the thermal energy. With a single phonon energy of 0.07 eV, the rise would be only about 1.7 times, and the rate at 300 K about three times higher than with the normalised classical line shape. A common factor in all three rates multiplies both currents equally and leaves their relative error unchanged. Temperature supplies such a factor only approximately, since the contact rates sum over many metal states and the inner hop does not. A measured current of this size could not, by itself, reveal the 4.5 % difference; that difference is a property of the two calculations when they are given the same rates. The numerical output below lists the remaining estimates.

## Table of computed values

```
UNIT RATES a = h = b = 1
P(00), P(10), P(01), P(11), exact: 1/5 2/5 1/5 1/5
exact current: 0.400000 (unit rate)
simulated current: 0.4004 (unit rate), 60000 electrons
factorised current: 0.381966 (unit rate)
relative error of factorised current: -4.51 %
exact mean occupations: 0.6000, 0.4000
factorised mean occupations: 0.6180, 0.3820
covariance C: -0.0400
hop-ready probability: 0.4000; product of exact means: 0.3600
covariance without exclusion: 2.5e-12
OTHER HOP RATES, a = b = 1: h, exact J, factorised J, error
    0.1000 0.08696 0.08392 -3.49 %
    0.4444 0.26667 0.25000 -6.25 %
    1.0000 0.40000 0.38197 -4.51 %
    2.0000 0.50000 0.50000 +0.00 %
   10.0000 0.62500 0.72984 +16.78 %
  100.0000 0.66225 0.90488 +36.64 %
error at h = 1e8: +49.99 %
range of error in rate scan: -6.22 to 48.52 %
reverse hop r = h = 1: exact J 0.33333, factorised 0.33333, C -0.05556
HfO2 EXAMPLE (rough material values)
film 6.0 nm, gaps 2.0 nm, field 2.0 MV/cm, bias 1.20 V
trap depth 2.0 eV, mass 0.15 m_e, relaxation energy 1.2 eV
static and fast permittivity: 20.0, 4.0
attempt rate 1e+13 1/s, estimated transfer rate 1.37e+06 1/s
chosen unit rate 1e+06 1/s, path density 1e+10 1/cm2
current per path: exact 0.06409 pA, factorised 0.06120 pA
current density: exact 6.409e-04 A/cm2, factorised 6.120e-04 A/cm2
NEGLECTED EFFECTS
energy step per transfer 0.40 eV; kT 0.02585 eV at 300 K
reverse transfers change J by -2.3e-05 % (300 K), -1.1e-03 % (400 K)
lattice factor at 400 K over 300 K: 3.63
trap-skipping rate 3.84e-03 (unit rate), J +0.77 %
Coulomb repulsion 19.8 meV; rate factors 0.773 (injection), 1.286 (extraction)
Coulomb change of J: +1.33 % (both), -2.50 % (injection only)
direct tunnelling: 1.4e-05 A/cm2, 2.2 % of trap current
thermal emission at 400 K: 3.7e-06 1/s, barrier lowering 0.54 eV
field of one electron per path: 9.0e-04 MV/cm
field over rough breakdown field (4 MV/cm): 0.50
trap 1 shifted by 0.1 nm: a 0.781, h 1.275, a+b 1.781
  exact J 0.3996 (-0.1 %), factorisation error -2.43 %
```
